**Additive mean of ln T and typical transmission of a random chain**

For lossless one-dimensional scatterers with transmission T_j and reflection R_j = 1 − T_j, separated by independent uniform phases, the mean of ln T is the sum of the ln T_j, and typical transmission decays exponentially. The program solves the wave equation for point scatterers of strength u, with R = u²/(1 + u²), and asserts that the averages over the gaps agree with the additive law for two and three scatterers. It also asserts the dilogarithm formula for the variance, the laws for the means of T (two scatterers) and 1/T (three scatterers), the bound for an imperfectly uniform phase, and the additive effect of loss in a gap. For 40 fibre gratings with R = 0.10 the predicted mean of ln T is −4.214, and 3000 random arrays give −4.160 ± 0.041. The typical transmission is 0.0148, against a sampled mean of 0.0940 ± 0.0009 and a classical value of 0.184. A periodic chain with one common phase has the same mean of ln T but a median transmission of 0.889, which shows that an additive mean of ln T does not by itself fix the typical transmission. The last lines of output size the loss, placement, reflectance spread, linewidth, birefringence, temperature and Kerr effects from rough material values.

## Verification by program

```python
"""
Result under test: for lossless one-dimensional scatterers separated by
independent uniform phases, the mean of ln T is the sum of the ln T_j, the
variance of ln T grows at most linearly, and typical T decays exponentially.

T, R   transmission and reflection probabilities, T + R = 1
u      strength of a point scatterer: t = 1/(1+iu), R = u^2/(1+u^2)
k      wave number; d gap between scatterers; round-trip phase 2kd + reflections
Li2    dilogarithm
The independent reference is the scattering integral equation of the wave
equation psi'' + k^2 psi = sum_j 2 k u_j delta(x-x_j) psi.
"""
import numpy as np
from scipy.constants import c as light_speed
from scipy.special import spence

rng = np.random.default_rng(12345)
DB = 10 / np.log(10)          # decibels per unit of natural logarithm


def li2(x):
    return spence(1 - np.asarray(x, dtype=float))


def strength(reflection):
    return np.sqrt(reflection / (1 - reflection))


def wave_equation_T(k, x, u):
    """Transmission from the integral equation; x has shape (samples, N)."""
    x = np.asarray(x, dtype=float)
    u = np.broadcast_to(np.asarray(u, dtype=float), (x.shape[1],))
    distance = np.abs(x[:, :, None] - x[:, None, :])
    matrix = np.eye(x.shape[1]) + 1j * u * np.exp(1j * k * distance)
    incident = np.exp(1j * k * x)
    psi = np.linalg.solve(matrix, incident[..., None])[..., 0]
    t = 1 - 1j * np.sum(u * np.exp(-1j * k * x) * psi, axis=1)
    return np.abs(t) ** 2


def composed_lnT(u, gap_factors):
    """ln T of equal scatterers by composition; factors are exp(2ikd)."""
    t = 1 / (1 + 1j * u)
    r = t - 1
    r_left = r
    ln_t = np.log(abs(t) ** 2)
    for factor in gap_factors:
        denominator = 1 - r_left * r * factor
        ln_t = ln_t + np.log(abs(t) ** 2) - 2 * np.log(np.abs(denominator))
        r_left = r + t**2 * r_left * factor / denominator
    return ln_t


# --- Two scatterers: averages over half a wavelength of gap -----------------
k_test = 1.0
worst_pair = 0.0
for R1, R2 in [(0.1, 0.1), (0.3, 0.7), (0.9, 0.8)]:
    u_pair = strength(np.array([R1, R2]))
    T1, T2 = [wave_equation_T(k_test, [[0.0]], [s])[0] for s in u_pair]
    assert abs(T1 - (1 - R1)) < 1e-12 and abs(T2 - (1 - R2)) < 1e-12
    gaps = 5 + np.pi * np.arange(512) / 512
    T_pair = wave_equation_T(k_test, np.c_[0 * gaps, gaps], u_pair)
    error = abs(np.mean(np.log(T_pair)) - np.log(T1 * T2))
    worst_pair = max(worst_pair, error)
    assert error < 1e-9
    assert abs(np.mean(T_pair) - T1 * T2 / (1 - R1 * R2)) < 1e-9

# --- Three unequal scatterers, two independent phases -----------------------
R3 = np.array([0.3, 0.2, 0.4])
u3 = strength(R3)
grid = np.pi * np.arange(64) / 64
g1, g2 = [g.ravel() for g in np.meshgrid(3 + grid, 4 + grid, indexing="ij")]
T_three = wave_equation_T(k_test, np.c_[0 * g1, g1, g1 + g2], u3)
mean_three = np.mean(np.log(T_three))
sum_three = np.sum(np.log(1 - R3))
assert abs(mean_three - sum_three) < 1e-9
T_left = wave_equation_T(k_test, np.c_[0 * grid, 3 + grid], u3[:2])
var_formula = 2 * li2(R3[0] * R3[1]) + 2 * np.mean(li2((1 - T_left) * R3[2]))
var_three = np.var(np.log(T_three))
assert abs(var_three - var_formula) < 1e-8
assert abs(2 * np.mean(1 / T_three) - 1 - np.prod(2 / (1 - R3) - 1)) < 1e-8

# --- Gap window that is not a whole number of half wavelengths --------------
R_w = 0.1
u_w = strength(R_w)


def window_shift(half_waves, centre):
    width = half_waves * np.pi / k_test
    d = centre + width * ((np.arange(20000) + 0.5) / 20000 - 0.5)
    T = wave_equation_T(k_test, np.c_[0 * d, d], u_w)
    return np.mean(np.log(T)) - 2 * np.log(1 - R_w)


centres = 40 + np.pi * np.arange(8) / 8
shift_bad = max(abs(window_shift(10.5, x0)) for x0 in centres)
shift_good = max(abs(window_shift(10.0, x0)) for x0 in centres[:3])
shift_bound = 2 * li2(R_w) / (10.5 * np.pi)
assert 0.3 * shift_bound < shift_bad <= shift_bound
assert shift_good < 1e-8

# --- Loss in the gap: explicit sum over internal reflections ----------------
loss_exponent = 0.3
theta = 2 * np.pi * np.arange(256) / 256
rt, rr = strength(0.4), strength(0.5)
t_a, t_b = 1 / (1 + 1j * rt), 1 / (1 + 1j * rr)
one_pass = np.exp(0.5j * theta - 0.5 * loss_exponent)
bounce = (t_a - 1) * (t_b - 1) * one_pass**2
waves = t_a * t_b * one_pass * np.sum(bounce[:, None] ** np.arange(200), axis=1)
loss_mean = np.mean(np.log(np.abs(waves) ** 2))
assert abs(loss_mean - (np.log(0.6 * 0.5) - loss_exponent)) < 1e-9

# --- Composition of amplitudes against the wave equation --------------------
d_test = rng.uniform(1, 9, size=(50, 7))
x_test = np.c_[np.zeros(50), np.cumsum(d_test, axis=1)]
direct = np.log(wave_equation_T(k_test, x_test, 0.6))
assert np.max(abs(direct - composed_lnT(0.6, np.exp(2j * d_test.T)))) < 1e-8

# --- Example: Bragg gratings in a single-mode fibre (illustrative values) ---
N = 40
R = 0.10
wavelength = 1550e-9
index = 1.45
spacing = 5e-3
window = 0.1e-3
k_fibre = 2 * np.pi * index / wavelength
u = strength(R)
lnT1 = np.log(1 - R)
ln_typical = N * lnT1
decay_length = spacing / abs(lnT1)
length = (N - 1) * spacing
bias_bound = (N - 1) * 2 * li2(np.sqrt(R)) / (k_fibre * window)

# Wave equation solved for actual random grating positions.
wave_samples = []
for _ in range(6):
    d = spacing + window * (rng.random((500, N - 1)) - 0.5)
    x = np.c_[np.zeros(500), np.cumsum(d, axis=1)]
    wave_samples.append(np.log(wave_equation_T(k_fibre, x, u)))
wave_lnT = np.concatenate(wave_samples)
wave_mean = wave_lnT.mean()
wave_error = wave_lnT.std() / np.sqrt(wave_lnT.size)
assert abs(wave_mean - ln_typical) < 4 * wave_error + bias_bound

# Large ensemble with uniform phases, followed to ten times the length.
samples, N_long = 40000, 400
lnT = np.full(samples, lnT1)
variance_sum = 0.0
for n in range(2, N_long + 1):
    R_left = 1 - np.exp(lnT)
    step_variance = 2 * np.mean(li2(R_left * R))
    variance_sum += step_variance
    phase = 2 * np.pi * rng.random(samples)
    lnT = lnT + lnT1 - np.log(
        1 + R_left * R - 2 * np.sqrt(R_left * R) * np.cos(phase))
    if n == N:
        lnT_N, variance_N = lnT.copy(), variance_sum
lnT_long = lnT
for values, count in [(lnT_N, N), (lnT_long, N_long)]:
    assert abs(values.mean() - count * lnT1) < 4 * values.std() / samples**0.5
# Sampling error of a variance from 40000 values is about one per cent.
assert abs(lnT_N.var() / variance_N - 1) < 0.04
assert abs(lnT_long.var() / variance_sum - 1) < 0.04
limit_variance = 2 * li2(R)
assert abs(step_variance / limit_variance - 1) < 1e-3
assert variance_N < (N - 1) * limit_variance
margin = 0.5 * abs(lnT1)
outside = [np.mean(abs(v / m - lnT1) > margin)
           for v, m in [(lnT_N, N), (lnT_long, N_long)]]
chebyshev = limit_variance / (N_long * margin**2)
assert outside[1] < chebyshev and outside[1] < outside[0]
median_rate = np.median(lnT_long) / N_long
assert abs(median_rate / lnT1 - 1) < 0.05

# Intensities combined without interference.
T_classical = 1 - R
for _ in range(N - 1):
    T_classical = T_classical * (1 - R) / (1 - (1 - T_classical) * R)
assert abs(T_classical - 1 / (1 + N * R / (1 - R))) < 1e-12
mean_T = np.exp(lnT_N).mean()
mean_T_error = np.exp(lnT_N).std() / np.sqrt(samples)
assert np.exp(ln_typical) < mean_T < T_classical
mean_inverse_T = ((2 / (1 - R) - 1) ** N + 1) / 2

# One common phase in all gaps: periodic chain.
common = np.exp(2j * np.pi * np.arange(2**17) / 2**17)
periodic = {m: composed_lnT(u, [common] * (m - 1)) for m in (N, 2 * N)}
for m, values in periodic.items():
    assert abs(values.mean() - m * lnT1) < 1e-4
    assert np.median(values) > m * lnT1 + 2

# --- Sizes of neglected effects (material inputs are rough) -----------------
fibre_loss_db = 0.2e-3 * length                 # 0.2 dB per km
excess_per_gap_db = 0.01
excess_loss_db = excess_per_gap_db * (N - 1)
R_spread = 0.08 + 0.04 * (np.arange(10000) + 0.5) / 10000
spread_shift_db = DB * N * (np.mean(np.log(1 - R_spread)) - lnT1)
linewidth = 1e5
detuning = np.linspace(-0.5, 0.5, 9) * linewidth
base = 2 * np.pi * rng.random((N - 1, 2000, 1))
extra = 4 * np.pi * index * spacing * detuning / light_speed
line_lnT = composed_lnT(u, np.exp(1j * (base + extra)))
line_shift_db = DB * np.mean(
    np.log(np.exp(line_lnT).mean(axis=1)) - line_lnT.mean(axis=1))
birefringence = 1e-6
biref_phase = 4 * np.pi * birefringence * length / wavelength
thermo_optic = 1e-5
thermal_phase = 4 * np.pi * thermo_optic * length / wavelength
kerr_index, power, mode_area = 3e-20, 1e-3, 80e-12
kerr_phase = 4 * np.pi * kerr_index * power * length / (wavelength * mode_area)

print(f"Two scatterers, largest error of additivity: {worst_pair:.1e}")
print(f"Three scatterers R = {R3[0]}, {R3[1]}, {R3[2]}: mean ln T {mean_three:.6f}")
print(f"  sum of ln T_j: {sum_three:.6f}")
print(f"  variance of ln T, wave equation: {var_three:.6f}")
print(f"  variance of ln T, dilogarithm formula: {var_formula:.6f}")
print(f"Window 10.5 half waves, R = {R_w}: largest shift {shift_bad:.5f}")
print(f"  bound on that shift: {shift_bound:.5f}")
print(f"  shift for 10 half waves: {shift_good:.1e}")
print(f"Gratings: {N}; reflection of each: {R:.2f}")
print(f"Vacuum wavelength: {wavelength*1e9:.0f} nm; index: {index:.2f}")
print(f"Half wavelength in fibre: {np.pi/k_fibre*1e9:.1f} nm")
print(f"Mean spacing: {spacing*1e3:.1f} mm; window: {window*1e3:.2f} mm")
print(f"First-to-last grating distance: {length*1e3:.0f} mm")
print(f"ln T of one grating: {lnT1:.5f}")
print(f"Predicted mean ln T of array: {ln_typical:.4f}")
print(f"Wave-equation mean ln T: {wave_mean:.3f} +/- {wave_error:.3f}")
print(f"  number of random arrays solved: {wave_lnT.size}")
print(f"Typical T: {np.exp(ln_typical):.5f} = {DB*ln_typical:.2f} dB")
print(f"Intensity decay length: {decay_length*1e3:.2f} mm")
print(f"Amplitude decay length: {2*decay_length*1e3:.2f} mm")
print(f"Median T, uniform phases: {np.exp(np.median(lnT_N)):.4f}")
print(f"Mean T, uniform phases: {mean_T:.4f} +/- {mean_T_error:.4f}")
print(f"Classical T: {T_classical:.4f} = {DB*np.log(T_classical):.2f} dB")
print(f"Mean 1/T: {mean_inverse_T:.1f}; 1/typical T: {np.exp(-ln_typical):.1f}")
print(f"Variance of ln T, sampled: {lnT_N.var():.3f}")
print(f"Variance of ln T, dilogarithm sum: {variance_N:.3f}")
print(f"Standard deviation: {DB*np.sqrt(variance_N):.2f} dB")
print(f"Limiting variance per grating: {limit_variance:.5f}")
print(f"  divided by |ln T_1|: {limit_variance/abs(lnT1):.4f}")
print(f"Fraction with rate off by over 50%, N={N}: {outside[0]:.3f}")
print(f"  same, N={N_long}: {outside[1]:.4f}; Chebyshev bound: {chebyshev:.3f}")
print(f"ln(median T)/N at N={N_long}: {median_rate:.5f}")
for m, values in periodic.items():
    print(f"Periodic chain N={m}: mean ln T {values.mean():.4f}, "
          f"median T {np.exp(np.median(values)):.4f}")
print(f"Placement window, bound on total shift: {DB*bias_bound:.3f} dB")
print(f"Fibre loss at 0.2 dB/km: {fibre_loss_db:.1e} dB")
print(f"Excess loss at {excess_per_gap_db} dB per gap: {excess_loss_db:.2f} dB")
print(f"Reflection spread 0.08 to 0.12, shift: {spread_shift_db:.4f} dB")
print(f"Laser linewidth {linewidth/1e3:.0f} kHz, shift: {line_shift_db:.1e} dB")
print(f"Birefringence {birefringence:.0e}, array phase: {biref_phase:.2f} rad")
print(f"Index drift {thermo_optic:.0e} per K, array phase: "
      f"{thermal_phase:.1f} rad/K")
print(f"Kerr phase at {power*1e3:.0f} mW without build-up: {kerr_phase:.1e} rad")
print("ALL CHECKS PASSED")
```

It prints:

```
Two scatterers, largest error of additivity: 3.9e-16
Three scatterers R = 0.3, 0.2, 0.4: mean ln T -1.090644
  sum of ln T_j: -1.090644
  variance of ln T, wave equation: 0.463851
  variance of ln T, dilogarithm formula: 0.463851
Window 10.5 half waves, R = 0.1: largest shift 0.00605
  bound on that shift: 0.00622
  shift for 10 half waves: 8.3e-17
Gratings: 40; reflection of each: 0.10
Vacuum wavelength: 1550 nm; index: 1.45
Half wavelength in fibre: 534.5 nm
Mean spacing: 5.0 mm; window: 0.10 mm
First-to-last grating distance: 195 mm
ln T of one grating: -0.10536
Predicted mean ln T of array: -4.2144
Wave-equation mean ln T: -4.160 +/- 0.041
  number of random arrays solved: 3000
Typical T: 0.01478 = -18.30 dB
Intensity decay length: 47.46 mm
Amplitude decay length: 94.91 mm
Median T, uniform phases: 0.0171
Mean T, uniform phases: 0.0940 +/- 0.0009
Classical T: 0.1837 = -7.36 dB
Mean 1/T: 1531.5; 1/typical T: 67.7
Variance of ln T, sampled: 5.365
Variance of ln T, dilogarithm sum: 5.405
Standard deviation: 10.10 dB
Limiting variance per grating: 0.20524
  divided by |ln T_1|: 1.9479
Fraction with rate off by over 50%, N=40: 0.393
  same, N=400: 0.0180; Chebyshev bound: 0.185
ln(median T)/N at N=400: -0.10526
Periodic chain N=40: mean ln T -4.2144, median T 0.8888
Periodic chain N=80: mean ln T -8.4288, median T 0.8890
Placement window, bound on total shift: 0.199 dB
Fibre loss at 0.2 dB/km: 3.9e-05 dB
Excess loss at 0.01 dB per gap: 0.39 dB
Reflection spread 0.08 to 0.12, shift: -0.0143 dB
Laser linewidth 100 kHz, shift: 4.0e-07 dB
Birefringence 1e-06, array phase: 1.58 rad
Index drift 1e-05 per K, array phase: 15.8 rad/K
Kerr phase at 1 mW without build-up: 5.9e-07 rad
ALL CHECKS PASSED
```
